# The first correction to the soft-photon formula for unpolarized processes: a numerical check

```python
"""Low-Burnett-Kroll theorem on e-(p1) e+(p2) -> mu-(p3) mu+(p4) gamma(k), tree level.
Exact side: four diagrams, explicit spinors and polarizations. Formula side: soft current
and derivatives of the nonradiative H. Tests: gamma identity, Ward identity, Low amplitude,
k^-2 and k^-1 terms of S, extension independence, shifted form, Pauli term, and a contact
term showing that k^0 is not fixed. Hartree units; momenta are c*p, masses m*c^2, in Eh."""
import numpy as np
from scipy.constants import physical_constants as pc, fine_structure as alpha
c = 1/alpha; EV = pc['Hartree energy in eV'][0]; ANG = pc['Bohr radius'][0]*1e10
m = c**2; M = pc['muon-electron mass ratio'][0]*m
e2 = 4*np.pi*alpha; e = np.sqrt(e2)
Q = [-1., 1., -1., 1.]; eta = [-1., -1., 1., 1.]; QF = -1.
g = np.array([1., -1., -1., -1.]); I4 = np.eye(4); Z = np.zeros((2, 2)); I2 = np.eye(2)
sig = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]), np.array([[1, 0], [0, -1]])]
gam = np.array([np.block([[I2, Z], [Z, -I2]])] + [np.block([[Z, s], [-s, Z]]) for s in sig], complex)
dot = lambda a, b: np.sum(g*a*b)
sl = lambda p: np.einsum('m,mab->ab', g*p, gam)
bar = lambda X: X.conj().T @ gam[0]
cur = lambda L, G, R: np.einsum('ia,nab,bj->nij', L, G, R)
con = lambda K, L: np.einsum('nij,n,nkl->ijkl', K, g, L)
nrm = np.linalg.norm
rs = 1.2e7; s = rs**2; kap = 0.5; bc = 1.0

def kin(w, geo):
    """Radiative momenta; mu- direction is set in the pair rest frame, then boosted."""
    t, f, ts, fs = geo
    n = np.array([np.sin(t)*np.cos(f), np.sin(t)*np.sin(f), np.cos(t)])
    k = w*np.r_[1., n]; pe = np.sqrt(s/4 - m*m)
    Es = np.sqrt(s - 2*rs*w)/2; b = -w*n/(rs - w); ga = (rs - w)/(2*Es)
    q = np.sqrt(Es**2 - M*M)*np.array([np.sin(ts)*np.cos(fs), np.sin(ts)*np.sin(fs), np.cos(ts)])
    boost = lambda v: np.r_[ga*(Es + b@v), v + b*(ga*ga/(ga + 1)*(b@v) + ga*Es)]
    eps = [np.array([0, np.cos(t)*np.cos(f), np.cos(t)*np.sin(f), -np.sin(t)]),
           np.array([0, -np.sin(f), np.cos(f), 0.])]
    return [np.array([rs/2, 0, 0, pe]), np.array([rs/2, 0, 0, -pe]), boost(q), boost(-q)], k, eps

def spinors(p):
    u = lambda q, a: (sl(q) + a*I4)[:, :2]/np.sqrt(q[0] + a)
    v = lambda q, a: (a*I4 - sl(q))[:, 2:]/np.sqrt(q[0] + a)
    return u(p[0], m), bar(v(p[1], m)), bar(u(p[2], M)), v(p[3], M)

def amp(p, k, ep, kappa=0., b=0.):
    """Exact radiative amplitude for the 16 spin states."""
    u1, vb2, ub3, v4 = spinors(p); es, ks = sl(ep), sl(k); q = p[0] + p[1]
    V = es + kappa/(4*M)*(es@ks - ks@es)
    mu = (V@(sl(p[2] + k) + M*I4)@gam/(2*dot(p[2], k))
          + gam@(M*I4 - sl(p[3] + k))@V/(2*dot(p[3], k)))
    mu = QF*mu + b/M**3*np.einsum('n,ab->nab', dot(k, q)*ep - dot(ep, q)*k, I4)
    el = -QF*(gam@(sl(p[0] - k) + m*I4)@es/(2*dot(p[0], k))
              + es@(sl(k - p[1]) + m*I4)@gam/(2*dot(p[1], k)))
    return e*e2*(con(cur(ub3, mu, v4), cur(vb2, gam, u1))/dot(q, q)
                 + con(cur(ub3, gam, v4), cur(vb2, el, u1))/dot(q - k, q - k))

m0 = lambda u1, vb2, ub3, v4: con(cur(ub3, gam, v4), cur(vb2, gam, u1))
current = lambda p, k: sum(eta[j]*Q[j]*p[j]/dot(p[j], k) for j in range(4))

def amp_low(p, k, ep):
    """Low amplitude: soft current, D on 1/s12, and the four spin terms."""
    u1, vb2, ub3, v4 = spinors(p); es, ks = sl(ep), sl(k); P = p[0] + p[1]; S = dot(P, P)
    r = [Q[j]/(2*dot(p[j], k)) for j in range(4)]
    d = sum(Q[j]*(dot(ep, p[j])*dot(k, P)/dot(p[j], k) - dot(ep, P)) for j in (0, 1))*(-2/S)
    out = (dot(ep, current(p, k)) + d)*m0(u1, vb2, ub3, v4)
    out = out + r[0]*m0(ks@es@u1, vb2, ub3, v4) + r[1]*m0(u1, vb2@es@ks, ub3, v4)
    out = out + r[2]*m0(u1, vb2, ub3@es@ks, v4) + r[3]*m0(u1, vb2, ub3, ks@es@v4)
    return e*e2*out/S

def H(p, ext):
    N = (dot(p[0], p[2])*dot(p[1], p[3]) + dot(p[0], p[3])*dot(p[1], p[2])
         + M*M*dot(p[0], p[1]) + m*m*dot(p[2], p[3]) + 2*m*m*M*M)
    P = p[2] + p[3] if ext == 'B' else p[0] + p[1]
    h = 32*e2**2*N/dot(P, P)**2
    if ext == 'C':
        h = h*(1 + (3*dot(p[2] + p[3] - P, p[0]) + 2*(dot(p[2], p[2]) - M*M))/dot(P, P))
    return h

def soft(w, geo, ext):
    """Returns leading, LBK and shifted forms of S, then J^2, H, dp.grad H, dp."""
    p, k, _ = kin(w, geo); J = current(p, k); J2 = dot(J, J)
    dp = [Q[j]*(dot(J, p[j])*k/dot(p[j], k) - J)/J2 for j in range(4)]
    dH = H([p[j] + 1e-20j*dp[j] for j in range(4)], ext).imag/1e-20   # complex step
    h = H(p, ext); hs = H([p[j] + dp[j] for j in range(4)], ext)
    return -e2*J2*h, -e2*J2*(h + dH), -e2*J2*hs, J2, h, dH, dp

def Spol(w, geo, **kw):
    p, k, eps = kin(w, geo)
    return sum(abs(amp(p, k, ep, **kw))**2 for ep in eps)
Sx = lambda w, geo, **kw: Spol(w, geo, **kw).sum()
coef = lambda F, w: w*F(w/2) - w*F(w)   # Richardson: 1/w coefficient of F, error O(w^2)

geo = tuple(np.radians([60., 0., 40., 110.])); w = 2.4e5
p, k, eps = kin(w, geo)
# gamma-matrix identity, conjugation of the Pauli term, Ward identity
for a in (M, -M):
    X = sl(p[2]) + a*I4; pk = dot(p[2], k)
    for n in range(4):
        lhs = (X@gam[n]@sl(k) + sl(k)@gam[n]@X)/(2*pk)
        assert nrm(lhs - (p[2][n]*sl(k)/pk - gam[n] + k[n]*X/pk)) < 1e-12
        A = gam[n]@sl(k) - sl(k)@gam[n]
        assert nrm(gam[0]@A.conj().T@gam[0] + A) < 1e-12*w
ward = nrm(amp(p, k, k/w, kap, bc))/nrm(amp(p, k, eps[0])); assert ward < 1e-11
# H against spinor sums, and the total cross section by quadrature
be, bm = np.sqrt(1 - 4*m*m/s), np.sqrt(1 - 4*M*M/s); tot = 0
for x, wt in zip(*np.polynomial.legendre.leggauss(4)):
    p0 = kin(0., (1., 0., np.arccos(x), .3))[0]
    hs = np.sum(abs(e2*m0(*spinors(p0))/s)**2); tot += 2*np.pi*wt*hs
    assert all(abs(H(p0, y)/hs - 1) < 1e-12 for y in 'ABC')
sig0 = tot/4/(2*s*be)*bm/(32*np.pi**2)*c**2
assert abs(sig0/(4*np.pi*alpha**2/(3*s)*bm/be*(1 + 2*M*M/s)*(1 + 2*m*m/s)*c**2) - 1) < 1e-12
# Low amplitude: remainder linear in w
ws = 2e-4*rs
def dlow(x):
    pp, kk, ee = kin(x, geo)
    return nrm([nrm(amp(pp, kk, y) - amp_low(pp, kk, y)) for y in ee])
rlow = dlow(ws)/dlow(ws/2); assert abs(rlow - 2) < 0.02
# theorem: 1/w coefficient of the remainder vanishes (natural size S*w*w/rs)
rng = np.random.default_rng(1); worst = 0
geos = [geo] + [(np.arccos(rng.uniform(-.9, .9)), rng.uniform(0, 6.28),
                 np.arccos(rng.uniform(-1, 1)), rng.uniform(0, 6.28)) for _ in range(5)]
for G in geos:
    size = Sx(ws, G)*ws*ws/rs
    cf = lambda i, y: abs(coef(lambda x: Sx(x, G) - soft(x, G, y)[i], ws))/size
    worst = max([worst] + [cf(i, y) for i in (1, 2) for y in 'ABC'])
    assert max(cf(0, 'A'), cf(0, 'B')) > 1     # leading term alone fails
assert worst < 1e-4                            # expected C*(w/rs)^2 = C*4e-8
R = lambda x: Sx(x, geo) - soft(x, geo, 'A')[1]
rrem = R(2*ws)/R(ws); assert abs(rrem - 1) < 0.05
SL, SB, SS, J2, h, dH, dp = soft(w, geo, 'A')
assert nrm(sum(eta[j]*dp[j] for j in range(4)) - k) < 1e-10*w
assert all(abs(dot(p[j], dp[j])) < 1e-10*w*rs and abs(dot(dp[j], dp[j])*J2 - 1) < 1e-9 for j in range(4))
assert abs(SS/soft(w, geo, 'B')[2] - 1) < 1e-12
# Pauli term: 1/w for fixed spins, absent in the spin sum
dk = lambda x: Spol(x, geo, kappa=kap) - Spol(x, geo)
rpol = nrm(dk(ws/2))/nrm(dk(ws)); assert abs(rpol - 2) < 0.04
runp = abs(coef(lambda x: dk(x).sum(), ws))/(ws*nrm(dk(ws))); assert runp < 1e-4
# contact term: same H, different k^0 term
pp, kk, _ = kin(ws/2, geo); J = current(pp, kk); q = pp[0] + pp[1]
F = dot(kk, q)*J - dot(J, q)*kk; T = 4*M*(pp[3] - pp[2])
FLT = 4*(dot(F, pp[0])*dot(T, pp[1]) + dot(F, pp[1])*dot(T, pp[0]) - dot(F, T)*(dot(pp[0], pp[1]) + m*m))
dform = -2*e2**3*bc/(M**3*s*s)*FLT; dnum = Sx(ws/2, geo, b=bc) - Sx(ws/2, geo)
assert abs(dnum/dform - 1) < 1e-2

vec = lambda a: ' '.join(f'{x:.6e}' for x in a)
print(f'c = {c:.6f} au, e^2 = 4 pi alpha = {e2:.7f}, Eh = {EV:.6f} eV, a0 = {ANG:.6f} A')
for nm, v in (('m c^2', m), ('M c^2', M), ('2M c^2', 2*M), ('sqrt s', rs), ('omega', w),
              ('pair mass', np.sqrt(s - 2*rs*w))):
    print(f'{nm} = {v:.6e} Eh = {v*EV:.6e} eV')
print(f'omega/sqrt s = {w/rs:.3f}; hbar c/omega = {c/w:.5e} a0 = {c/w*ANG:.5e} A')
print('angles: photon (60, 0) deg, mu- in pair frame (40, 110) deg; kappa = 0.5, b = 1')
bs = np.sqrt(1 - 4*M*M/(s - 2*rs*w))
print(f'beta_e = {be:.8f}, beta_mu = {bm:.6f}, beta* = {bs:.6f}')
print(f'sigma nonradiative = {sig0:.5e} a0^2 = {sig0*ANG**2:.5e} A^2')
print('k   (Eh):', vec(k))
for j in range(4): print(f'p{j+1}  (Eh):', vec(p[j]))
for j in range(4): print(f'dp{j+1} (Eh):', vec(dp[j]))
print('p_j.k (Eh^2):', vec([dot(y, k) for y in p]))
print('J (1/Eh):', vec(current(p, k)))
print(f'J^2 = {J2:.6e} Eh^-2')
SE = Sx(w, geo); fac = w*w/(4*2*s*be*16*np.pi**3)*bs/(32*np.pi**2)*c**2
print(f'S exact = {SE:.6e} Eh^-2 = {SE/EV**2:.6e} eV^-2')
for y in 'ABC':
    o = soft(w, geo, y)
    print(f'ext {y}: H = {o[4]:.6e}, dp.grad H = {o[5]:.6e} (dimensionless)')
    print(f'ext {y}: S lead, LBK, shifted = {vec(o[:3])} Eh^-2')
for nm, v in (('exact', SE), ('lead A', SL), ('LBK A', SB), ('shifted', SS)):
    print(f'w dsig/dw dO dO* {nm}: {v*fac:.5e} a0^2/sr^2 = {v*fac*ANG**2:.5e} A^2/sr^2')
print('w/sqrt s, w (eV), w^2 S, rel. error lead A, LBK A, shifted')
for x in (0.1, 0.05, 0.02, 0.01, 1e-3, 1e-4):
    o = soft(x*rs, geo, 'A'); v = Sx(x*rs, geo)
    print(f'{x:.0e} {x*rs*EV:.3e} {v*(x*rs)**2:.6e} {o[0]/v-1:+.3e} {o[1]/v-1:+.3e} {o[2]/v-1:+.3e}')
print(f'test energy w0 = {ws:.1f} Eh = {ws*EV:.4e} eV; Ward residual = {ward:.1e}')
print(f'Low amplitude remainder ratio (w0 : w0/2) = {rlow:.4f}')
print(f'worst relative 1/w coefficient of remainder, 6 geometries = {worst:.1e}')
print(f'remainder S - LBK A at w0 = {R(ws):.4e} Eh^-2, ratio (2w0 : w0) = {rrem:.4f}')
print(f'Pauli: fixed-spin ratio (w0/2 : w0) = {rpol:.4f}, summed 1/w coefficient rel. = {runp:.1e}')
print(f'Pauli: summed shift at w0, w0/2 = {dk(ws).sum():.4e}, {dk(ws/2).sum():.4e} Eh^-2')
print(f'contact shift at w0/2: diagrams {dnum:.4e}, formula {dform:.4e} Eh^-2')
print("ALL CHECKS PASSED")
```

It prints:

```
c = 137.035999 au, e^2 = 4 pi alpha = 0.0917012, Eh = 27.211386 eV, a0 = 0.529177 A
m c^2 = 1.877887e+04 Eh = 5.109990e+05 eV
M c^2 = 3.882874e+06 Eh = 1.056584e+08 eV
2M c^2 = 7.765747e+06 Eh = 2.113168e+08 eV
sqrt s = 1.200000e+07 Eh = 3.265366e+08 eV
omega = 2.400000e+05 Eh = 6.530733e+06 eV
pair mass = 1.175755e+07 Eh = 3.199393e+08 eV
omega/sqrt s = 0.020; hbar c/omega = 5.70983e-04 a0 = 3.02151e-04 A
angles: photon (60, 0) deg, mu- in pair frame (40, 110) deg; kappa = 0.5, b = 1
beta_e = 0.99999510, beta_mu = 0.762366, beta* = 0.750835
sigma nonradiative = 2.68203e-14 a0^2 = 7.51045e-15 A^2
k   (Eh): 2.400000e+05 2.078461e+05 0.000000e+00 1.200000e+05
p1  (Eh): 6.000000e+06 0.000000e+00 0.000000e+00 5.999971e+06
p2  (Eh): 6.000000e+06 0.000000e+00 0.000000e+00 -5.999971e+06
p3  (Eh): 5.862644e+06 -1.074169e+06 2.666149e+06 3.321400e+06
p4  (Eh): 5.897356e+06 8.663226e+05 -2.666149e+06 -3.441400e+06
dp1 (Eh): -2.228387e+05 -1.286554e+05 1.017947e+05 -2.228398e+05
dp2 (Eh): -7.428005e+04 -1.286570e+05 -1.017947e+05 7.428042e+04
dp3 (Eh): -3.269001e+04 3.601824e+04 1.017947e+05 -1.277654e+05
dp4 (Eh): -2.442875e+04 -8.548454e+04 -1.017947e+05 9.920607e+04
p_j.k (Eh^2): 7.200035e+11 2.159996e+12 1.231728e+12 1.648272e+12
J (1/Eh): 4.373724e-06 1.397677e-06 -3.782102e-06 6.326601e-06
J^2 = -3.715421e-11 Eh^-2
S exact = 2.020931e-13 Eh^-2 = 2.729292e-16 eV^-2
ext A: H = 5.707109e-02, dp.grad H = 2.054184e-03 (dimensionless)
ext A: S lead, LBK, shifted = 1.944462e-13 2.014449e-13 2.019658e-13 Eh^-2
ext B: H = 6.192609e-02, dp.grad H = -2.676028e-03 (dimensionless)
ext B: S lead, LBK, shifted = 2.109876e-13 2.018701e-13 2.019658e-13 Eh^-2
ext C: H = 5.621501e-02, dp.grad H = 2.837049e-03 (dimensionless)
ext C: S lead, LBK, shifted = 1.915294e-13 2.011955e-13 2.018864e-13 Eh^-2
w dsig/dw dO dO* exact: 9.09322e-19 a0^2/sr^2 = 2.54636e-19 A^2/sr^2
w dsig/dw dO dO* lead A: 8.74915e-19 a0^2/sr^2 = 2.45001e-19 A^2/sr^2
w dsig/dw dO dO* LBK A: 9.06406e-19 a0^2/sr^2 = 2.53820e-19 A^2/sr^2
w dsig/dw dO dO* shifted: 9.08750e-19 a0^2/sr^2 = 2.54476e-19 A^2/sr^2
w/sqrt s, w (eV), w^2 S, rel. error lead A, LBK A, shifted
1e-01 3.265e+07 1.335892e-02 -2.082e-01 -8.148e-02 -1.731e-02
5e-02 1.633e+07 1.210051e-02 -9.828e-02 -2.033e-02 -4.125e-03
2e-02 6.531e+06 1.164056e-02 -3.784e-02 -3.207e-03 -6.296e-04
1e-02 3.265e+06 1.152602e-02 -1.867e-02 -7.963e-04 -1.545e-04
1e-03 3.265e+05 1.143769e-02 -1.845e-03 -7.908e-06 -1.518e-06
1e-04 3.265e+04 1.142960e-02 -1.843e-04 -7.902e-08 -1.515e-08
test energy w0 = 2400.0 Eh = 6.5307e+04 eV; Ward residual = 6.8e-16
Low amplitude remainder ratio (w0 : w0/2) = 2.0002
worst relative 1/w coefficient of remainder, 6 geometries = 3.5e-06
remainder S - LBK A at w0 = 6.2727e-16 Eh^-2, ratio (2w0 : w0) = 1.0003
Pauli: fixed-spin ratio (w0/2 : w0) = 2.0012, summed 1/w coefficient rel. = 4.2e-07
Pauli: summed shift at w0, w0/2 = 1.0416e-16, 1.0418e-16 Eh^-2
contact shift at w0/2: diagrams -2.7871e-16, formula -2.7885e-16 Eh^-2
ALL CHECKS PASSED
```
